\section*{Electron energy relaxation length and the locality criterion}

An electron of speed $v$ in a weakly ionised gas has a momentum-transfer path $\lambda=v/\nu_m$ and an energy relaxation length
\begin{equation}
\lambda_\varepsilon=\frac{\lambda}{\sqrt{3\left(\delta+\nu^*/\nu_m\right)}},\qquad \delta=\frac{2m}{M}.
\label{eq:main}
\end{equation}
At energies comparable with the supply energy, the electron energy distribution follows the local supply of electrons when $\lambda_\varepsilon$ is much smaller than the gradient length of that supply. This page derives both statements and applies them to sodium vapour below the inelastic threshold.

\section*{1. Premises and conventions}

\begin{itemize}
\item The gas is uniform. Its atoms have mass $M$ and number density $N$ and are at rest before each collision. The electron mass $m$ satisfies $m\ll M$, and results are taken to leading order in $m/M$.
\item Electrons collide with atoms in their ground state and not with each other. No electric or magnetic field acts in the region considered.
\item The kinetic energy is $\varepsilon=mv^2/2$. The number of electrons per volume with energy between $\varepsilon$ and $\varepsilon+d\varepsilon$ is $F(x,\varepsilon)\,d\varepsilon$. Here $F$ is called the electron energy distribution function (EEDF), without normalisation to the electron density.
\item Elastic collisions have the differential cross section $\sigma(\chi)$, with scattering angle $\chi$ in the centre-of-mass frame. Their momentum-transfer frequency is
\begin{equation}
\nu_m=N v\int\sigma(\chi)\,(1-\cos\chi)\,d\Omega\equiv N v\,\sigma_m .
\label{eq:num}
\end{equation}
\item Inelastic collisions occur at the frequency $\nu^*$, which is zero below the threshold energy $\varepsilon^*$. Such a collision removes the electron from its energy. Its return at a lower energy is counted as new supply there.
\item The supply $S(x,\varepsilon)$ is the number of electrons fed in per volume, time and energy interval, with isotropic directions.
\item Energy relaxes slowly compared with momentum, $\delta+\nu^*/\nu_m\ll1$, and $F$ varies little over one path $\lambda$. These two conditions permit a diffusion description.
\end{itemize}

\section*{2. Energy lost in elastic collisions}

Let an electron of velocity $\mathbf v$ hit an atom at rest. The centre of mass moves with velocity $m\mathbf v/(m+M)$. In the centre-of-mass frame the electron has speed $Mv/(m+M)$, and an elastic collision turns this velocity through $\chi$ without changing its magnitude. Adding the centre-of-mass velocity again gives the final laboratory speed $v'$:
\begin{equation}
\frac{v'^2}{v^2}=\frac{(m+M\cos\chi)^2+(M\sin\chi)^2}{(m+M)^2}.
\end{equation}
The fraction of energy lost is therefore
\begin{equation}
1-\frac{v'^2}{v^2}=\frac{2mM}{(m+M)^2}\,(1-\cos\chi).
\end{equation}
For $m\ll M$ the prefactor becomes $\delta=2m/M$. Multiplying by $\varepsilon$ and by the collision rate $Nv\,\sigma(\chi)\,d\Omega$, and integrating over angles, produces the integral in (\ref{eq:num}):
\begin{equation}
\frac{d\varepsilon}{dt}=-\delta\,\nu_m\,\varepsilon .
\label{eq:loss}
\end{equation}
A single collision removes at most the fraction $2\delta$ of the energy. To leading order in $m/M$ the losses thus form a continuous stream of electrons down the energy axis.

\section*{3. Diffusion at fixed energy}

During a time of order $1/\nu_m$ the speed is constant to leading order, because $\delta\ll1$. For $m\ll M$ the laboratory scattering angle equals $\chi$. Averaged over the azimuth, the velocity after a collision is $\mathbf v\cos\chi$, so the mean change is $-\mathbf v(1-\cos\chi)$. Summed over collisions, the mean velocity of electrons that started with velocity $\mathbf v_0$ decays as $\mathbf v_0e^{-\nu_m t}$.

For isotropic starting directions the mean of $v_x^2$ is $v^2/3$. The velocity correlation is then
\begin{equation}
\langle v_x(0)\,v_x(s)\rangle=\frac{v^2}{3}\,e^{-\nu_m s}.
\end{equation}
The displacement is the time integral of $v_x$. Its square is a double time integral, in which a time difference $s$ occurs with weight $2(t-s)$:
\begin{equation}
\langle x^2\rangle=2\int_0^t(t-s)\,\frac{v^2}{3}e^{-\nu_m s}\,ds
=\frac{2v^2}{3}\left[\frac{t}{\nu_m}-\frac{1-e^{-\nu_m t}}{\nu_m^2}\right].
\label{eq:msd}
\end{equation}
For $t\gg1/\nu_m$ the first term dominates and $\langle x^2\rangle=2Dt$, with
\begin{equation}
D=\frac{v^2}{3\nu_m}=\frac{\lambda v}{3}.
\label{eq:D}
\end{equation}

\section*{4. Balance in position and energy}

Electrons at energy $\varepsilon$ carry the spatial flux $-D\,\partial F/\partial x$. By (\ref{eq:loss}) they also carry the flux $-\delta\nu_m\varepsilon F$ along the energy axis. In a steady state the divergence of both fluxes, the inelastic removal and the supply balance:
\begin{equation}
D\,\frac{\partial^2F}{\partial x^2}+\frac{\partial}{\partial\varepsilon}\left(\delta\nu_m\varepsilon F\right)-\nu^*F+S=0 .
\label{eq:balance}
\end{equation}
The equation is linear. It therefore also holds separately for any group of electrons, with $S$ denoting the supply to that group.

\section*{5. The relaxation length}

Take a group supplied near one energy and followed until an inelastic collision removes its members. As a definition of the relaxation length at this energy, hold $D$, $\nu_m$ and $\nu^*$ at their values there. Let $U=\int\varepsilon F\,d\varepsilon$ be the energy density of the group and $P=\int\varepsilon S\,d\varepsilon$ the power density fed to it.

Multiply (\ref{eq:balance}) by $\varepsilon$ and integrate over energy. In the second term an integration by parts gives
\begin{equation}
\int_0^\infty\varepsilon\,\frac{\partial}{\partial\varepsilon}\left(\delta\nu_m\varepsilon F\right)d\varepsilon=-\delta\nu_m U,
\end{equation}
since $\varepsilon^2F$ vanishes at both limits. The energy density obeys
\begin{equation}
D\,\frac{d^2U}{dx^2}-\left(\delta\nu_m+\nu^*\right)U+P=0 .
\label{eq:U}
\end{equation}
Now let the power be fed in at the plane $x=0$, with $P_0$ per area. Away from the plane $P=0$, and the solution that vanishes at large distance is proportional to $e^{-|x|/\lambda_\varepsilon}$, where
\begin{equation}
\lambda_\varepsilon^2=\frac{D}{\delta\nu_m+\nu^*}.
\label{eq:Dtau}
\end{equation}
At the plane the energy fluxes to the two sides must add up to $P_0$. This fixes the amplitude:
\begin{equation}
U(x)=\frac{P_0\lambda_\varepsilon}{2D}\,e^{-|x|/\lambda_\varepsilon}.
\end{equation}
The mean of $x^2$ weighted with this profile is $2\lambda_\varepsilon^2$. This equals $2D\tau$ for a random walk of duration $\tau=1/(\delta\nu_m+\nu^*)$. Inserting (\ref{eq:D}) in (\ref{eq:Dtau}) and writing $v=\lambda\nu_m$ gives
\begin{equation}
\lambda_\varepsilon^2=\frac{v^2}{3\nu_m(\delta\nu_m+\nu^*)}=\frac{\lambda^2}{3(\delta+\nu^*/\nu_m)},
\end{equation}
which is (\ref{eq:main}).

\subsection*{Below the inelastic threshold}

Here $\nu^*=0$ and $\delta=2m/M$, so that
\begin{equation}
\lambda_\varepsilon=\lambda\sqrt{\frac{M}{6m}} .
\label{eq:below}
\end{equation}

\subsection*{Above the inelastic threshold}

Where $\nu^*\gg\delta\nu_m$, elastic losses drop out. With the inelastic path $\lambda^*=v/\nu^*$ the result is
\begin{equation}
\lambda_\varepsilon=\sqrt{\frac{\lambda\lambda^*}{3}} .
\label{eq:above}
\end{equation}
The premise $\nu^*\ll\nu_m$ can be checked by keeping the full displacement (\ref{eq:msd}). At constant speed, an electron is removed between $t$ and $t+dt$ with probability $\nu^*e^{-\nu^*t}\,dt$. Averaging over this lifetime gives
\begin{equation}
\frac{1}{2}\int_0^\infty\nu^*e^{-\nu^*t}\langle x^2\rangle\,dt=\frac{v^2}{3\nu^*(\nu_m+\nu^*)}=\frac{\lambda\lambda^*}{3}\,\frac{1}{1+\nu^*/\nu_m}.
\end{equation}
The square of (\ref{eq:above}) is recovered when $\nu^*/\nu_m\ll1$. Otherwise the removal comes before the motion has become diffusive, and the mean square distance is smaller.

\section*{6. When is the EEDF local?}

The EEDF is local if $F$ at a position is fixed by the supply at the same position. In (\ref{eq:balance}) this means that the term with $D$ has no influence. To find the condition, let the supply vary as $1+a\cos(x/L)$ with $0<a<1$. The length $L$ is the gradient length: the largest slope of the modulation is its amplitude divided by $L$. The EEDF then has the form
\begin{equation}
F(x,\varepsilon)=F_0(\varepsilon)\left[1+aR(\varepsilon)\cos(x/L)\right].
\end{equation}
A local EEDF has $R=1$. A value $R\ll1$ means that diffusion has removed the modulation.

\subsection*{Elastic regime}

Let all electrons be supplied at $\varepsilon_0<\varepsilon^*$, and consider $\varepsilon<\varepsilon_0$. Define the downward energy flux $G=\delta\nu_m\varepsilon F$, with uniform part $G_0$ and cosine amplitude $G_1$. For the uniform part, (\ref{eq:balance}) gives $dG_0/d\varepsilon=0$. For the cosine part, two derivatives in $x$ give the factor $-1/L^2$, hence
\begin{equation}
\frac{dG_1}{d\varepsilon}=\frac{D}{L^2}F_1=\frac{\lambda_\varepsilon^2(\varepsilon)}{L^2}\,\frac{G_1}{\varepsilon},
\qquad \lambda_\varepsilon^2(\varepsilon)=\frac{D}{\delta\nu_m}.
\end{equation}
Just below $\varepsilon_0$ the flux equals the supply, so $G_1=aG_0$ there. Since $R=G_1/(aG_0)$, integration from $\varepsilon_0$ downwards yields
\begin{equation}
R(\varepsilon)=\exp\left[-\frac{1}{L^2}\int_\varepsilon^{\varepsilon_0}\lambda_\varepsilon^2(\varepsilon')\,\frac{d\varepsilon'}{\varepsilon'}\right].
\label{eq:R}
\end{equation}
No coefficient has been held constant in this step. If $\sigma_m$ does not depend on energy, then $\lambda=1/(N\sigma_m)$ and $\lambda_\varepsilon$ are constant, and
\begin{equation}
R(\varepsilon)=\left(\frac{\varepsilon}{\varepsilon_0}\right)^{\lambda_\varepsilon^2/L^2}.
\label{eq:Rsigma}
\end{equation}
If instead $\nu_m$ is constant, $\lambda_\varepsilon^2$ is proportional to $\varepsilon$, and
\begin{equation}
R(\varepsilon)=\exp\left[-\frac{\lambda_\varepsilon^2(\varepsilon_0)}{L^2}\left(1-\frac{\varepsilon}{\varepsilon_0}\right)\right].
\end{equation}
At $\varepsilon=\varepsilon_0/2$ the value of $-\ln R$ is $\lambda_\varepsilon^2(\varepsilon_0)/L^2$ times $\ln2$ in the first case and times $1/2$ in the second. In both cases $R$ is therefore close to 1 at all energies from $\varepsilon_0/2$ to $\varepsilon_0$ if and only if $\lambda_\varepsilon^2(\varepsilon_0)/L^2\ll1$.

\subsection*{Inelastic regime}

Above the threshold let the supply be spread smoothly over energy. The elastic term in (\ref{eq:balance}) can be written as
\begin{equation}
\frac{\partial}{\partial\varepsilon}\left(\delta\nu_m\varepsilon F\right)=\delta\nu_mF\left[1+\frac{\partial\ln(\nu_mF)}{\partial\ln\varepsilon}\right].
\end{equation}
With the bracket of order one and $\delta\nu_m\ll\nu^*$, it can be dropped against $\nu^*F$. The uniform part of the EEDF is then $S_0/\nu^*$ and the cosine amplitude is $aS_0/(\nu^*+D/L^2)$. Their ratio gives
\begin{equation}
R=\frac{1}{1+\lambda_\varepsilon^2/L^2},\qquad \lambda_\varepsilon^2=\frac{D}{\nu^*}=\frac{\lambda\lambda^*}{3}.
\end{equation}

\subsection*{Criterion}

Both regimes lead to the same condition for a local EEDF, taken in the elastic regime over the energies from $\varepsilon_0/2$ to $\varepsilon_0$:
\begin{equation}
\lambda_\varepsilon\ll L .
\end{equation}
The condition $\lambda\ll L$ is weaker, because $\lambda/\lambda_\varepsilon=\sqrt{3(\delta+\nu^*/\nu_m)}$ is small under the premises. For $\lambda\ll L\lesssim\lambda_\varepsilon$ the electrons diffuse, yet their energy distribution is not set by the local supply.

For a tolerance $\eta$, defined by $R\ge1-\eta$, equation (\ref{eq:Rsigma}) gives the smallest admissible gradient length
\begin{equation}
L_{\min}=\lambda_\varepsilon\sqrt{\frac{\ln(\varepsilon_0/\varepsilon)}{-\ln(1-\eta)}} .
\label{eq:Lmin}
\end{equation}

\section*{7. Illustration: sodium vapour below the threshold}

Consider a field-free section of a sodium vapour discharge tube, with $x$ along the tube axis. The supply is uniform over the cross section, and the walls reflect electrons specularly. The axial velocity is then unchanged at the wall, and the one-dimensional balance applies.

The model vapour consists of atoms of mass 22.99 amu at a density of 10¹⁵ cm$^{-3}$. Its momentum-transfer cross section is assumed to be 10⁻¹⁴ cm$^2$ at all energies considered, and its inelastic threshold is assumed to lie at 2.1 eV. Electrons are supplied at $\varepsilon_0=$ 2.0 eV, below this threshold, so elastic collisions alone remove energy. The supply is modulated with $a=$ 0.5 and a gradient length $L=$ 5 cm. The EEDF is evaluated at $\varepsilon=$ 1.0 eV.

\textbf{Path.} The momentum-transfer path is $\lambda=1/(N\sigma_m)=$ 0.100 cm. The ratio $\lambda/L$ is 0.0200, which meets the diffusion premise.

\textbf{Relaxation length.} The loss parameter is $\delta=2m/M=$ 4.77 × 10⁻⁵, and the factor in (\ref{eq:below}) is $\sqrt{M/(6m)}=$ 83.6. This gives
\begin{center}
$\lambda_\varepsilon=$ 8.36 cm.
\end{center}
The relaxation length exceeds the gradient length, although the path $\lambda$ is far shorter than it.

\textbf{Response.} With $\lambda_\varepsilon^2/L^2=$ 2.79, equation (\ref{eq:Rsigma}) gives $R=$ 0.144. Between its maximum and its minimum along the tube the supply changes by a factor $(1+a)/(1-a)=$ 3.00. The EEDF at the chosen energy changes by a factor $(1+aR)/(1-aR)=$ 1.16. A local calculation would assign it the full variation of the supply.

\textbf{Density for locality.} Since $\lambda_\varepsilon$ is proportional to $1/N$, a denser vapour makes the EEDF local. For a tolerance $\eta=$ 0.01, setting $L_{\min}=L$ in (\ref{eq:Lmin}) requires a density of 1.39 × 10¹⁶ cm$^{-3}$, which is 13.9 times the density of the model vapour.